\section{The problem and its premises}

A glass-frit bond starts as a layer of glass particles that flow together under their surface tension. The flow goes on during the heating ramp as well as during the hold at the peak temperature, so a recipe has to count both. We express the ramp as an \emph{equivalent hold time} $t_{\mathrm{eq}}$: the length of a hold at the peak temperature that, from the same initial state, gives the same shrinkage as the ramp. We derive it twice, by integrating over the thermal history and by analysing a relaxation equation.

\subsection{Temperature and viscosity}

Temperatures in formulas are absolute. The frit has a uniform temperature $T'$, which rises at a constant rate $q$ from $T_0$ to the peak value $T$:
\begin{equation}
T'(t)=T_0+qt,\qquad 0\le t\le t_r=\frac{T-T_0}{q}.
\label{eq:ramp}
\end{equation}
The glass is taken to be an incompressible Newtonian liquid that neither crystallises nor changes composition. Its surface tension $\gamma$ is constant, and over the whole ramp its viscosity follows the Arrhenius law
\begin{equation}
\eta(T')=\eta(T)\exp\left[\frac{E_a}{R}\left(\frac{1}{T'}-\frac{1}{T}\right)\right],
\label{eq:arr}
\end{equation}
where $E_a$ is a constant molar activation energy and $R$ is the gas constant. We define two pure numbers and a time:
\begin{equation}
b=\frac{E_a}{RT},\qquad
\Delta=\ln\frac{\eta(T_0)}{\eta(T)}=b\,\frac{T-T_0}{T_0},\qquad
\tau=\frac{RT^2}{qE_a}.
\label{eq:defs}
\end{equation}
The number $b$ compares the activation energy with the thermal energy at the peak. The number $\Delta$ counts the factors of $e$ by which the viscosity falls during the ramp. The time $\tau$ is what the ramp needs to cover a temperature interval $RT^2/E_a$.

\subsection{Early shrinkage at constant temperature}

The particles are equal spheres of radius $r$ that touch at points when $t=0$. They carry no external load and are not constrained by the wafers. As the model of a contact at constant viscosity we adopt Frenkel's law for the neck radius $x$, in the form
\begin{equation}
x^2=\frac{3\gamma r t}{2\eta},\qquad x\ll r.
\label{eq:neck}
\end{equation}
This law, including its coefficient $3/2$, is a premise of what follows.

To turn neck growth into shrinkage, let each centre move a distance $h$ towards the contact plane. At a distance $\rho\ll r$ from the line of centres, the gap between the two undeformed spheres is $\rho^2/r-2h$. It is negative where the spheres would overlap. We require the glass displaced from the overlap to fill the gap out to the neck radius, so that volume is conserved:
\begin{equation}
\int_0^x\left(\frac{\rho^2}{r}-2h\right)2\pi\rho\,d\rho
=\frac{\pi x^2}{2r}\left(x^2-4rh\right)=0 .
\end{equation}
Hence $h=x^2/(4r)$. We define the linear shrinkage $s$ as the fractional decrease of the distance between the centres, $s=h/r$. With Eq.~\eqref{eq:neck},
\begin{equation}
s=\frac{x^2}{4r^2}=\frac{3\gamma t}{8r\eta}.
\label{eq:frenkel}
\end{equation}
``Early'' shrinkage means that $x/r=2\sqrt{s}$ is small compared with one.

\section{First derivation: integrating the thermal history}

\subsection{A clock for viscous flow}

This route starts from the equations of creeping flow, with inertia and gravity left out. The velocity $\mathbf{v}$ and the pressure $p$ in the glass obey
\begin{equation}
\eta\nabla^2\mathbf{v}=\nabla p,\qquad \nabla\cdot\mathbf{v}=0 .
\end{equation}
The pores are open, and $p$ is measured from the uniform pressure of the gas. On the free surface the stress balances the surface tension:
\begin{equation}
-p\,\mathbf{n}+\eta\left(\nabla\mathbf{v}+\nabla\mathbf{v}^{\mathsf T}\right)\cdot\mathbf{n}
=-\gamma\kappa\,\mathbf{n}.
\end{equation}
Here $\mathbf{n}$ is the outward normal and $\kappa$ is the sum of the principal curvatures, positive for a sphere.

Substitute $\mathbf{v}=(\gamma/\eta)\mathbf{w}$ and $p=\gamma P$. Because $\eta$ and $\gamma$ are uniform in space, both cancel from all three equations, and no time derivative appears in them. The field $\mathbf{w}$ is therefore set by the present shape of the glass, apart from a rigid motion that leaves the shape unchanged. A surface point $\mathbf{X}$ moves as $d\mathbf{X}/dt=(\gamma/\eta)\mathbf{w}$, which we rewrite as
\begin{equation}
\frac{d\mathbf{X}}{d\Lambda}=\mathbf{w},\qquad
\Lambda(t)=\int_0^t\frac{\gamma\,dt'}{\eta(T'(t'))}.
\label{eq:clock}
\end{equation}
The length $\Lambda$ acts as the clock of the flow. Two thermal histories that start from the same shape and reach the same $\Lambda$ end in the same shape.

A hold of length $t_{\mathrm{eq}}$ at $T$ gives $\Lambda=\gamma t_{\mathrm{eq}}/\eta(T)$. We equate this to the value for the ramp and use $dt=dT'/q$:
\begin{equation}
t_{\mathrm{eq}}=\int_0^{t_r}\frac{\eta(T)}{\eta(T')}\,dt
=\frac{1}{q}\int_{T_0}^{T}\exp\left(b-\frac{E_a}{RT'}\right)dT' .
\label{eq:integral}
\end{equation}

\subsection{Evaluating the integral}

Take as the new variable $z=E_a/(RT')-b$, which is the logarithm of $\eta(T')/\eta(T)$. It is zero at the peak and $\Delta$ at the start. Then
\begin{equation}
T'=\frac{T}{1+z/b},\qquad
dT'=-\frac{T}{b}\,\frac{dz}{(1+z/b)^2}.
\end{equation}
Since $T/(qb)=\tau$, Eq.~\eqref{eq:integral} becomes
\begin{equation}
t_{\mathrm{eq}}=\tau y,\qquad
y=\int_0^{\Delta}\frac{e^{-z}}{(1+z/b)^2}\,dz .
\label{eq:y}
\end{equation}
The dimensions and the ramp rate are now contained in $\tau$, and the pure number $y$ depends on $b$ and $\Delta$. To write it in closed form, put $u=b+z$ and use the exponential integral $E_2(a)=\int_1^\infty e^{-a\nu}\nu^{-2}d\nu$, for which $\int_a^\infty e^{-u}u^{-2}du=E_2(a)/a$:
\begin{equation}
y=b^2e^{b}\left[\frac{E_2(b)}{b}-\frac{E_2(b+\Delta)}{b+\Delta}\right].
\label{eq:closed}
\end{equation}

Simple bounds show how this number behaves. For $\epsilon\ge0$,
\begin{equation}
1-2\epsilon\le\frac{1}{(1+\epsilon)^2}\le1 ,
\end{equation}
where the left inequality follows from $(1-2\epsilon)(1+\epsilon)^2=1-3\epsilon^2-2\epsilon^3$. We set $\epsilon=z/b$, multiply by $e^{-z}$ and integrate. Because $\int_0^\Delta ze^{-z}dz=1-(1+\Delta)e^{-\Delta}$ is less than one,
\begin{equation}
1-e^{-\Delta}-\frac{2}{b}\le y\le1-e^{-\Delta}.
\label{eq:boundA}
\end{equation}
Both bounds tend to one when $b$ and $\Delta$ grow, so $t_{\mathrm{eq}}$ tends to $\tau$.

At constant temperature Eq.~\eqref{eq:frenkel} reads $s=3\Lambda/(8r)$. The shape is a function of $\Lambda$, so the same relation holds on the ramp, where $\Lambda=\gamma t_{\mathrm{eq}}/\eta(T)$. For $b\gg1$ and $\Delta\gg1$ the result is
\begin{equation}
\boxed{\;t_{\mathrm{eq}}\simeq\frac{RT^2}{qE_a},\qquad
s\simeq\frac{3\gamma RT^2}{8r\,\eta(T)\,qE_a}\;}
\label{eq:result}
\end{equation}

The first correction follows in the same way. The identity $(1-2\epsilon+3\epsilon^2)(1+\epsilon)^2=1+4\epsilon^3+3\epsilon^4$ shows that $1-2\epsilon+3\epsilon^2$ is an upper bound on $(1+\epsilon)^{-2}$. Extending the integral to infinity then gives
\begin{equation}
y\le1-\frac{2}{b}+\frac{6}{b^2}.
\label{eq:second}
\end{equation}
Together with Eq.~\eqref{eq:boundA}, this fixes the leading relative correction at $-2/b$ when $e^{-\Delta}\ll1/b$.

\section{Second derivation: a relaxation equation}

\subsection{The hold time as a state variable}

This route uses neither the flow equations nor the integral \eqref{eq:integral}. Its premise is that Frenkel's law holds as a rate law at each instant, with the viscosity of that instant:
\begin{equation}
\frac{ds}{dt}=k(t),\qquad k(t)=\frac{3\gamma}{8r\,\eta(T'(t))},\qquad s(0)=0 .
\label{eq:rate}
\end{equation}
Define $\theta(t)=s/k$. This is the length of a hold at the \emph{current} temperature that would produce the shrinkage reached so far. It starts at zero and equals $t_{\mathrm{eq}}$ at the end of the ramp. The quotient rule gives
\begin{equation}
\frac{d\theta}{dt}=1-\frac{\theta}{\lambda},\qquad
\frac{1}{\lambda}=\frac{d\ln k}{dt}=-\frac{d\ln\eta}{dt}.
\label{eq:relax}
\end{equation}
The first term says that each second in the furnace adds one second of hold time. The second says that the shrinkage already reached is worth less hold time as the glass softens, because a softer glass would reproduce it faster.

For the ramp \eqref{eq:ramp} and the viscosity \eqref{eq:arr}, the time scale $\lambda$ and its rate of change $m$ are
\begin{equation}
\lambda=\frac{RT'^2}{qE_a},\qquad
m=\frac{d\lambda}{dt}=\frac{2RT'}{E_a}.
\label{eq:lambda}
\end{equation}
At the end of the ramp $\lambda=\tau$. Throughout the ramp $0\le m\le M$, where $M=2/b$ is the value at the peak.

If $\lambda$ were constant, Eq.~\eqref{eq:relax} would drive $\theta$ towards $\lambda$, where gain and loss balance. It remains to show that $\theta$ follows a slowly moving $\lambda$ and that it has time to get there from zero.

\subsection{Following the moving balance}

Introduce the ratio $Y=\theta/\lambda$, and measure progress by $\xi=\ln[\eta(T_0)/\eta(T')]$. This variable runs from $0$ to $\Delta$, and $d\xi=dt/\lambda$. Inserting $\theta=\lambda Y$ in Eq.~\eqref{eq:relax} gives $\lambda\,dY/dt+mY=1-Y$, or
\begin{equation}
\frac{dY}{d\xi}=1-(1+m)Y,\qquad Y(0)=0 .
\label{eq:Y}
\end{equation}
The ratio $Y$ is not negative, since $s$, $k$ and $\lambda$ are not. We can confine it without solving the equation, by finding two combinations that change monotonically. Equation~\eqref{eq:Y} gives
\begin{equation}
\frac{d}{d\xi}\left[e^{\xi}(1-Y)\right]=mYe^{\xi}\ge0
\end{equation}
and
\begin{equation}
\frac{d}{d\xi}\left[e^{(1+M)\xi}\bigl(1-(1+M)Y\bigr)\right]
=(1+M)(m-M)Ye^{(1+M)\xi}\le0 .
\end{equation}
Both square brackets equal one at $\xi=0$. The first thus stays at or above one, and the second at or below one. We solve each inequality for $Y$ and evaluate it at $\xi=\Delta$, where $Y=t_{\mathrm{eq}}/\lambda(t_r)$:
\begin{equation}
\frac{1-e^{-(1+M)\Delta}}{1+M}\le\frac{t_{\mathrm{eq}}}{\lambda(t_r)}\le1-e^{-\Delta}.
\label{eq:boundB}
\end{equation}
The exponentials measure what is left of the initial condition. The factor $1/(1+M)$ limits the lag of $\theta$ behind the moving balance.

For $M\ll1$ and $\Delta\gg1$ the two bounds close on one. With $\lambda(t_r)=\tau$ and $s=k\theta$ we obtain
\begin{equation}
t_{\mathrm{eq}}\simeq\frac{RT^2}{qE_a},\qquad
s=k(t_r)\,t_{\mathrm{eq}}\simeq\frac{3\gamma}{8r\,\eta(T)}\,\frac{RT^2}{qE_a},
\end{equation}
which is Eq.~\eqref{eq:result} again. The condition $M\ll1$ is the condition $E_a\gg RT$.

\section{What each route assumes}

\paragraph{Shared premises.}
Both routes take a uniform temperature, a constant surface tension, a viscosity fixed by the current temperature, and unloaded spheres that start in point contact. Both need $b\gg1$ and $\Delta\gg1$ to reach Eq.~\eqref{eq:result}, and these are separate conditions. A large $b$ does not by itself ensure a large $\Delta$, which also contains the factor $(T-T_0)/T_0$. The common upper bound gives $t_{\mathrm{eq}}\le\tau(1-e^{-\Delta})\le\tau\Delta$, so $t_{\mathrm{eq}}$ is a small fraction of $\tau$ when $\Delta\ll1$. The same bound shows that Eq.~\eqref{eq:result} is an overestimate within the model.

Both routes take the factor $3/8$ from the adopted neck law and the small-neck geometry, so their agreement does not test that factor. A different constant in Eq.~\eqref{eq:neck} would rescale $s$ in proportion. It would leave $t_{\mathrm{eq}}$ unchanged, because the constant cancels between ramp and hold.

\paragraph{The integral route.}
This route assumes creeping Newtonian flow driven by surface tension, and it uses the Arrhenius form and the constant ramp rate in the change of variable. It does not need Frenkel's law until the last step. Its equivalent hold time therefore applies to any measure of shape, including large necks, as long as the flow premises hold.

The clock $\Lambda$ is additive and does not depend on the order in which temperatures are visited. Cooling from $T$ to $T_0$ at a constant rate of magnitude $q_c$ gives the integral \eqref{eq:integral} with $q_c$ in place of $q$. A cycle of heating, holding for a time $t_h$ and cooling is thus equivalent to a single hold of length
\begin{equation}
t_{\mathrm{tot}}=t_h+y\,\frac{RT^2}{E_a}\left(\frac{1}{q}+\frac{1}{q_c}\right).
\label{eq:cycle}
\end{equation}

\paragraph{The relaxation route.}
This route assumes the instantaneous rate law \eqref{eq:rate}, which ties it to early shrinkage. It also needs a falling viscosity, so that $\lambda$ is positive. In return, the proof of Eq.~\eqref{eq:boundB} uses no property of the viscosity law or of the ramp beyond $0\le d\lambda/dt\le M$.

For example, take the Vogel--Fulcher--Tammann form $\eta\propto\exp[B/(T'-T_V)]$, with constants $B>0$ and $T_V<T_0$. On a linear ramp $\lambda=(T'-T_V)^2/(qB)$, and Eq.~\eqref{eq:boundB} gives
\begin{equation}
t_{\mathrm{eq}}\simeq\frac{(T-T_V)^2}{qB},\qquad M=\frac{2(T-T_V)}{B},
\end{equation}
provided that $M\ll1$ and $\ln[\eta(T_0)/\eta(T)]\gg1$.

\section{Worked example}

Consider a model frit, standing in for a vanadium tellurite sealing glass, heated at 20 K/min from 250~$^\circ$C to 330~$^\circ$C, so that $T$ is 603.15 K. We assume an activation energy of 400 kJ/mol, a viscosity at the peak of 100 MPa\,s, a surface tension of 0.2 N/m and a particle radius of 5~$\mu$m. These four values are assumed parameters, and the results below belong to the model, not to a particular glass.

The two conditions are met with $b=79.8$ and $\Delta=12.2$. The interval $RT^2/E_a$ is 7.56 K, which gives $\tau=22.7$~s for a ramp that lasts 240 s. Equation~\eqref{eq:result} then gives a shrinkage of 0.340\,\%, with a neck ratio $x/r$ of 0.12. The bounds of the two routes compare with the closed form as follows.

\begin{center}
\begin{tabular}{lcc}
\hline
Estimate & $t_{\mathrm{eq}}/\tau$ & $t_{\mathrm{eq}}$ (s)\\
\hline
Lower bound, Eq.~\eqref{eq:boundA} & 0.974921 & 22.12\\
Lower bound, Eq.~\eqref{eq:boundB} & 0.975535 & 22.13\\
Closed form, Eq.~\eqref{eq:closed} & 0.975820 & 22.14\\
Upper bound, Eq.~\eqref{eq:second} & 0.975869 & 22.14\\
Common upper bound, $1-e^{-\Delta}$ & 0.999995 & 22.69\\
\hline
\end{tabular}
\end{center}

The simple formula exceeds the closed form by 2.5\,\%. With the closed form the shrinkage is 0.332\,\%.

\paragraph{Setting the hold.}
Suppose the target is a shrinkage of 1\,\%, for which $x/r$ is 0.20, and the frit is cooled at 20 K/min. Equation~\eqref{eq:frenkel} calls for a total of 66.7 s at the peak temperature. By Eq.~\eqref{eq:cycle} the two ramps supply 44.3 s, which leaves a hold of 22.4 s. Holding for the full total without crediting the ramps would give a shrinkage of 1.66\,\%.

\paragraph{Trading ramp rate against temperature.}
In Eq.~\eqref{eq:result} the shrinkage is proportional to $T^2e^{-E_a/(RT)}/q$, so at a fixed ramp rate
\begin{equation}
\frac{\partial\ln s}{\partial T}=\frac{b+2}{T}.
\end{equation}
For the model frit this sensitivity is 13.6\,\% per kelvin. Doubling the ramp rate halves the shrinkage reached on the ramp. To restore it, the peak must rise to a temperature $T_2$ that satisfies
\begin{equation}
\left(\frac{T_2}{T}\right)^2\exp\left[b\left(1-\frac{T}{T_2}\right)\right]=2 ,
\end{equation}
which for the model frit is 5.2 K above the original peak.